# Exponential stress relaxation in a clamped, ion-irradiated amorphous silicon film: verification in Python

```python
"""
Result under test: equal biaxial stress in a film clamped to a rigid substrate
decays at the rate M/(6 eta), where M = E/(1-nu) is the biaxial modulus and
eta is the shear viscosity under irradiation (deviator = 2 eta * strain rate).
With eta = H/flux the stress depends on fluence only, with decay fluence 6 H/M.
E: Young modulus, nu: Poisson ratio, G: shear modulus, H: viscosity times flux.
Stress is positive in tension; x and y lie in the film, z is its normal.
Internal units are SI, except flux (ions/cm2/s), fluence (ions/cm2),
H (Pa ions/cm2), strain per unit fluence (cm2/ion) and ion energy (eV).
Material inputs are rough round values.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import e as charge, Stefan_Boltzmann, year

# Film and beam
E, nu = 120e9, 0.25
stress0 = 500e6
film_thickness = 300e-9
flux = 1e11
H = 8e24
ion_energy_eV = 3e6

# Wafer
wafer_modulus = 180e9
wafer_thickness = 500e-6

# Inputs for effects left out of the simple law
aniso_strain = 1e-18          # in-plane strain per (ion/cm2)
volume_swelling = 1e-3
rate_variation = 0.075        # fractional change, top and bottom of film
expansion_mismatch = 1e-6     # 1/K
emissivity, ambient = 0.7, 300.0
buried_thickness, buried_stress = 1000e-9, -200e6
dark_relaxation_time = year   # assumed lower bound without beam

G = E / (2 * (1 + nu))
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
M = E / (1 - nu)
eta = H / flux
tau = 6 * eta / M
decay_fluence = 6 * H / M


def clamped_film(sx, sy, duration, viscosity_flux=H,
                 free_strain=(0.0, 0.0, 0.0), flux_history=None):
    """Integrate 3D elasticity plus flow; return sx, sy, normal strain, heat.

    The total in-plane strain is fixed and the normal stress stays zero.
    free_strain is the stress-free strain produced per unit fluence.
    """
    free = np.array(free_strain)
    beam = flux_history or (lambda t: flux)

    def rates(t, state):
        stress = np.array([state[0], state[1], 0.0])
        deviator = stress - stress.mean()
        viscous = deviator * beam(t) / (2 * viscosity_flux)
        inelastic = viscous + free * beam(t)
        elastic = -inelastic
        # normal elastic strain rate that keeps the surface free of stress
        elastic[2] = (lame * (inelastic[0] + inelastic[1])
                      / (lame + 2 * G))
        stress_rate = lame * elastic.sum() + 2 * G * elastic
        normal_rate = elastic[2] + inelastic[2]
        return [stress_rate[0], stress_rate[1], normal_rate,
                stress @ viscous]

    solution = solve_ivp(rates, (0, duration), [sx, sy, 0.0, 0.0],
                         method="DOP853", rtol=1e-10,
                         atol=[1.0, 1.0, 1e-12, 1e-2],
                         max_step=duration / 40)
    assert solution.success
    return solution.y[:, -1]


# Exponential decay from the full tensor equations
for multiple in (0.5, 1.0, 3.0):
    numerical = clamped_film(stress0, stress0, multiple * tau)
    expected = stress0 * np.exp(-M * multiple * tau / (6 * eta))
    assert np.allclose(numerical[:2], expected, rtol=1e-6)

# A varying beam with the same total fluence gives the same stress
varying = clamped_film(
    stress0, stress0, 2 * tau,
    flux_history=lambda t: flux * (1 + 0.8 * np.sin(2 * np.pi * t / tau)))
assert np.allclose(varying[:2], stress0 * np.exp(-2), rtol=1e-6)

# Complete relaxation: thickness change and energy balance
relaxed = clamped_film(stress0, stress0, 25 * tau)
normal_strain = -2 * (1 - 2 * nu) * stress0 / E
elastic_energy = stress0**2 / M
assert np.isclose(relaxed[2], normal_strain, rtol=1e-6)
assert np.isclose(relaxed[3], elastic_energy, rtol=1e-6)

# Unequal stresses: mean and difference have different rates
unequal = clamped_film(600e6, 400e6, tau)
assert np.isclose((unequal[0] + unequal[1]) / 2,
                  500e6 * np.exp(-1), rtol=1e-6)
assert np.isclose(unequal[0] - unequal[1],
                  200e6 * np.exp(-G * tau / eta), rtol=1e-6)

# Anisotropic beam strain: nonzero final stress and zero crossing
steady_stress = -6 * H * aniso_strain
aniso_tensor = aniso_strain * np.array([1.0, 1.0, -2.0])
with_aniso = clamped_film(stress0, stress0, 3 * tau,
                          free_strain=aniso_tensor)[0]
aniso_formula = steady_stress + (stress0 - steady_stress) * np.exp(-3)
assert np.isclose(with_aniso, aniso_formula, rtol=1e-6)
crossing = decay_fluence * np.log(1 + stress0 / abs(steady_stress))
at_crossing = clamped_film(stress0, stress0, crossing / flux,
                           free_strain=aniso_tensor)[0]
assert abs(at_crossing) < 1e-6 * stress0

# Isotropic swelling imposed without viscous flow
linear_swelling = volume_swelling / 3
swelling_stress = -M * linear_swelling
swelling_test = clamped_film(
    0.0, 0.0, tau, viscosity_flux=1e40,
    free_strain=np.ones(3) * linear_swelling / (flux * tau))[0]
assert np.isclose(swelling_test, swelling_stress, rtol=1e-6)

# Layers with slightly different viscosity at one mean decay fluence
slow_layer = clamped_film(stress0, stress0, tau,
                          H / (1 - rate_variation))[0]
fast_layer = clamped_film(stress0, stress0, tau,
                          H / (1 + rate_variation))[0]
assert np.isclose(slow_layer, stress0 * np.exp(-1 + rate_variation),
                  rtol=1e-6)
assert np.isclose(fast_layer, stress0 * np.exp(-1 - rate_variation),
                  rtol=1e-6)

# Finite wafer: force and moment balance for a linear strain profile
nodes, weights = np.polynomial.legendre.leggauss(8)
wafer_z = nodes * wafer_thickness / 2
film_z = wafer_thickness / 2 + (nodes + 1) * film_thickness / 2
wafer_w = weights * wafer_thickness / 2 * wafer_modulus
film_w = weights * film_thickness / 2 * M
plate_matrix = np.zeros((2, 2))
for positions, stiffness in ((wafer_z, wafer_w), (film_z, film_w)):
    basis = np.vstack([np.ones_like(positions), positions])
    plate_matrix += (basis * stiffness) @ basis.T
film_basis = np.vstack([np.ones_like(film_z), film_z])
film_free_strain = -stress0 / M
load = film_basis @ (film_w * film_free_strain)
mid_strain, strain_slope = np.linalg.solve(plate_matrix, load)
plate_stress = M * np.mean(mid_strain + strain_slope * film_z
                           - film_free_strain)
compliance = 4 * M * film_thickness / (wafer_modulus * wafer_thickness)
plate_compliance = stress0 / plate_stress - 1
# thin-film formulas omit corrections of order film/wafer thickness
assert np.isclose(plate_compliance, compliance, rtol=0.01)
curvature = (6 * stress0 * film_thickness
             / (wafer_modulus * wafer_thickness**2))
assert np.isclose(abs(strain_slope), curvature * plate_stress / stress0,
                  rtol=0.01)

# Remaining size estimates
buried_film_change = (-4 * M * buried_stress * buried_thickness
                      / (wafer_modulus * wafer_thickness))
heat_flux = flux * 1e4 * ion_energy_eV * charge
hot_temperature = (ambient**4 + heat_flux
                   / (2 * emissivity * Stefan_Boltzmann))**0.25
thermal_stress = M * expansion_mismatch * (hot_temperature - ambient)

print("INPUTS (rough round values)")
print(f"Young modulus: {E/1e9:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"Initial film stress: {stress0/1e6:.0f} MPa")
print(f"Film thickness: {film_thickness*1e9:.0f} nm")
print(f"Ion energy: {ion_energy_eV/1e6:.0f} MeV")
print(f"Ion flux: {flux:.1e} ions/cm2/s")
print(f"Viscosity times flux H: {H:.1e} Pa ions/cm2")
print(f"Wafer biaxial modulus: {wafer_modulus/1e9:.0f} GPa")
print(f"Wafer thickness: {wafer_thickness*1e6:.0f} um")
print("RESULTS OF THE SIMPLE LAW")
print(f"Film biaxial modulus: {M/1e9:.1f} GPa")
print(f"Film shear modulus: {G/1e9:.1f} GPa")
print(f"Shear viscosity under beam: {eta:.2e} Pa s")
print(f"Relaxation rate: {1/tau:.3e} 1/s")
print(f"Relaxation time: {tau:.0f} s = {tau/60:.1f} min")
print(f"Relaxation fluence: {decay_fluence:.2e} ions/cm2")
for multiple in (1, 2, 3):
    print(f"Stress at {multiple*decay_fluence:.1e} ions/cm2: "
          f"{stress0*np.exp(-multiple)/1e6:.1f} MPa")
print(f"Initial elastic strain in plane: {100*stress0/M:.4f} %")
print(f"Elastic energy density: {elastic_energy/1e6:.4f} MJ/m3")
print(f"Heat from tensor integration: {relaxed[3]/1e6:.4f} MJ/m3")
print(f"Final normal strain change: {100*normal_strain:.4f} %")
print(f"Film thickness change: {normal_strain*film_thickness*1e9:.2f} nm")
print(f"Decay time of in-plane stress difference: {eta/G:.0f} s")
print(f"Initial curvature from film: {curvature:.4f} 1/m")
print("EFFECTS LEFT OUT")
print(f"Assumed anisotropic strain: {aniso_strain:.1e} cm2/ion")
print(f"Final stress from it: {steady_stress/1e6:.1f} MPa")
print(f"Stress with it at {3*decay_fluence:.1e} ions/cm2: "
      f"{with_aniso/1e6:.1f} MPa")
print(f"Zero-stress fluence with it: {crossing:.2e} ions/cm2")
print(f"Assumed volume swelling: {100*volume_swelling:.2f} %")
print(f"Stress from sudden swelling: {swelling_stress/1e6:.1f} MPa")
print(f"Assumed rate variation in depth: +/-{100*rate_variation:.1f} %")
print(f"Slow and fast layers at {decay_fluence:.1e} ions/cm2: "
      f"{slow_layer/1e6:.1f}, {fast_layer/1e6:.1f} MPa")
print(f"Rate reduction by wafer compliance: "
      f"{100*compliance/(1+compliance):.3f} %")
print(f"Assumed damaged wafer layer: {buried_thickness*1e9:.0f} nm, "
      f"{buried_stress/1e6:.0f} MPa")
print(f"Film stress change from that layer: "
      f"{buried_film_change/1e6:.2f} MPa")
print(f"Force per width, film: {stress0*film_thickness:.0f} N/m")
print(f"Force per width, damaged wafer: "
      f"{buried_stress*buried_thickness:.0f} N/m")
print(f"Beam heat flux: {heat_flux/1e4:.4f} W/cm2")
print(f"Assumed ambient: {ambient:.0f} K; emissivity: {emissivity:.1f}")
print(f"Wafer temperature, radiation cooling only: {hot_temperature:.0f} K")
print(f"Assumed expansion mismatch: {expansion_mismatch:.1e} 1/K")
print(f"Thermal mismatch stress magnitude: {thermal_stress/1e6:.1f} MPa")
print(f"Assumed minimum dark relaxation time: "
      f"{dark_relaxation_time/year:.0f} year")
print(f"Largest dark/beam rate ratio: {tau/dark_relaxation_time:.1e}")
print("all good")
```

It prints:

```
INPUTS (rough round values)
Young modulus: 120 GPa; Poisson ratio: 0.25
Initial film stress: 500 MPa
Film thickness: 300 nm
Ion energy: 3 MeV
Ion flux: 1.0e+11 ions/cm2/s
Viscosity times flux H: 8.0e+24 Pa ions/cm2
Wafer biaxial modulus: 180 GPa
Wafer thickness: 500 um
RESULTS OF THE SIMPLE LAW
Film biaxial modulus: 160.0 GPa
Film shear modulus: 48.0 GPa
Shear viscosity under beam: 8.00e+13 Pa s
Relaxation rate: 3.333e-04 1/s
Relaxation time: 3000 s = 50.0 min
Relaxation fluence: 3.00e+14 ions/cm2
Stress at 3.0e+14 ions/cm2: 183.9 MPa
Stress at 6.0e+14 ions/cm2: 67.7 MPa
Stress at 9.0e+14 ions/cm2: 24.9 MPa
Initial elastic strain in plane: 0.3125 %
Elastic energy density: 1.5625 MJ/m3
Heat from tensor integration: 1.5625 MJ/m3
Final normal strain change: -0.4167 %
Film thickness change: -1.25 nm
Decay time of in-plane stress difference: 1667 s
Initial curvature from film: 0.0200 1/m
EFFECTS LEFT OUT
Assumed anisotropic strain: 1.0e-18 cm2/ion
Final stress from it: -48.0 MPa
Stress with it at 9.0e+14 ions/cm2: -20.7 MPa
Zero-stress fluence with it: 7.31e+14 ions/cm2
Assumed volume swelling: 0.10 %
Stress from sudden swelling: -53.3 MPa
Assumed rate variation in depth: +/-7.5 %
Slow and fast layers at 3.0e+14 ions/cm2: 198.3, 170.6 MPa
Rate reduction by wafer compliance: 0.213 %
Assumed damaged wafer layer: 1000 nm, -200 MPa
Film stress change from that layer: 1.42 MPa
Force per width, film: 150 N/m
Force per width, damaged wafer: -200 N/m
Beam heat flux: 0.0481 W/cm2
Assumed ambient: 300 K; emissivity: 0.7
Wafer temperature, radiation cooling only: 345 K
Assumed expansion mismatch: 1.0e-06 1/K
Thermal mismatch stress magnitude: 7.2 MPa
Assumed minimum dark relaxation time: 1 year
Largest dark/beam rate ratio: 9.5e-05
all good
```
